# Moire gratings: how a small shift displaces the beat pattern: a numerical check

```python
"""Moire displacement of two overlaid parallel gratings.
Result under test: when grating 1 (period p1) moves by d and grating 2
(period p2) is fixed, the beat pattern moves by p2*d/(p2-p1).
For p1 = 1000 nm and p2 = 1050 nm this is 21*d.
All lengths are in nm, all angles in rad. The beat is the product of the two
transmissions after a blur that removes the single lines.
"""
import numpy as np
from scipy.optimize import brentq

p1, p2 = 1000.0, 1050.0
move = 1.0
blur = 2000.0                      # standard deviation of the Gaussian blur
gain = p2 / (p2 - p1)
beat_period = p1 * p2 / (p2 - p1)
u = np.arange(-60000.0, 60000.0, 20.0)


def lines(x, period):
    """Smooth line profile with transmission between 0 and 1."""
    phase = 2 * np.pi * x / period
    return 0.5 + 0.5 * np.cos(phase) - 0.06 * np.cos(3 * phase)


def blurred(pattern, x):
    weight = np.exp(-(u - x) ** 2 / (2 * blur ** 2))
    return np.sum(weight * pattern) / np.sum(weight)


def peak(pattern, centre=0.0):
    """Maximum of the blurred pattern, from the zero of its slope."""
    def slope(x):
        s = (u - x) / blur
        return np.sum(s * np.exp(-s ** 2 / 2) * pattern)
    return brentq(slope, centre - 3000.0, centre + 3000.0, xtol=1e-10)


# Beat displacement measured on the blurred product
fixed1, fixed2 = lines(u, p1), lines(u, p2)
start = peak(fixed1 * fixed2)
moved1 = lines(u - move, p1)
moved2 = lines(u - move, p2)
shift_first = peak(moved1 * fixed2) - start
shift_second = peak(fixed1 * moved2) - start
shift_both = peak(moved1 * moved2) - start
assert abs(shift_first - gain * move) < 1e-5
assert abs(shift_second + p1 / (p2 - p1) * move) < 1e-5
assert abs(shift_both - move) < 1e-5

# The whole blurred pattern moves without change of shape
places = np.linspace(-10000.0, 10000.0, 41)
after = np.array([blurred(moved1 * fixed2, x) for x in places])
before = np.array([blurred(fixed1 * fixed2, x - gain * move) for x in places])
assert np.max(np.abs(after - before)) < 1e-11

# Beat period from two neighbouring maxima
measured_period = peak(fixed1 * fixed2, beat_period) - start
assert abs(measured_period - beat_period) < 1e-5

# A blurred sum, unlike a product, shows no beat
sum_values = [blurred(fixed1 + fixed2, x) for x in places]
product_values = [blurred(fixed1 * fixed2, x) for x in places]
assert np.ptp(sum_values) < 1e-11 and np.ptp(product_values) > 0.05

# Other period pairs, one of them with reversed direction
other = {}
for q2 in (1100.0, 900.0):
    fixed = lines(u, q2)
    other[q2] = peak(moved1 * fixed) - peak(fixed1 * fixed)
    assert abs(other[q2] - q2 / (q2 - p1) * move) < 1e-5

# A further whole period of grating 1 cannot be seen
ambiguous = peak(lines(u - move - p1, p1) * fixed2) - start
assert abs(ambiguous - shift_first) < 1e-5

# Line counting: find the coincident pair after a move of p2-p1
numbers = np.arange(-9, 10)
line1 = numbers * p1 + (p2 - p1)
line2 = numbers * p2
distance = np.abs(line1[:, None] - line2[None, :])
i, j = np.unravel_index(np.argmin(distance), distance.shape)
coincidence = line2[j]
assert distance[i, j] < 1e-9
assert abs(coincidence / (p2 - p1) - gain) < 1e-9

# Scalar waves: grating 1, gap, grating 2, microscope of finite aperture
wavelength, index, gap, aperture = 633.0, 1.5, 500.0, 0.5
tilt = 1e-3


def wave_beat(shift, angle, height):
    """First beat harmonic of the image intensity, and its contrast."""
    count = 4200
    step = beat_period / count
    x = np.arange(count) * step
    f = np.fft.fftfreq(count, step) + np.sin(angle) / wavelength
    kz = 2 * np.pi * np.sqrt((index / wavelength) ** 2 - f ** 2 + 0j)
    field = np.fft.ifft(np.fft.fft(lines(x - shift, p1))
                        * np.exp(1j * kz * height))
    spectrum = np.fft.fft(field * lines(x, p2))
    spectrum[np.abs(f) > aperture / wavelength] = 0
    harmonics = np.fft.fft(np.abs(np.fft.ifft(spectrum)) ** 2) / count
    return harmonics[1], 2 * abs(harmonics[1]) / harmonics[0].real


def displacement(new, old):
    return -np.angle(new / old) * beat_period / (2 * np.pi)


contact, contrast_contact = wave_beat(0.0, 0.0, 0.0)
reference, contrast_gap = wave_beat(0.0, 0.0, gap)
shift_wave = displacement(wave_beat(move, 0.0, gap)[0], reference)
assert abs(shift_wave - gain * move) < 1e-5
assert abs(contrast_gap - contrast_contact) > 0.01

shift_tilt = displacement(wave_beat(0.0, tilt, gap)[0], reference)
oblique = gap * np.sin(tilt) / np.sqrt(index ** 2 - (wavelength / p1) ** 2)
assert abs(shift_tilt / (gain * oblique) - 1) < 1e-3

# Relative rotation, read at a distance along the lines
rotation, offset = 1e-6, 10000.0
turned = lines(u * np.cos(rotation) + offset * np.sin(rotation), p2)
shift_rotation = peak(fixed1 * turned) - start
assert abs(shift_rotation - p1 / (p2 - p1) * offset * rotation) < 1e-4

# Stretch of grating 1, read one beat period from the fixed point
stretch = 1e-6
stretched = lines(u, p1 * (1 + stretch))
shift_stretch = (peak(stretched * fixed2, beat_period)
                 - peak(fixed1 * fixed2, beat_period))
assert abs(shift_stretch - gain * beat_period * stretch) < 1e-3

read_error = 5.0
print(f"period of grating 1: {p1:.0f} nm")
print(f"period of grating 2: {p2:.0f} nm")
print(f"period difference: {p2 - p1:.0f} nm")
print(f"beat period, formula: {beat_period:.0f} nm")
print(f"beat period, measured on pattern: {measured_period:.3f} nm")
print(f"gain p2/(p2-p1): {gain:.3f}")
print(f"move of a grating: {move:.3f} nm")
print(f"beat shift, grating 1 moved: {shift_first:.4f} nm")
print(f"beat shift, grating 2 moved: {shift_second:.4f} nm")
print(f"beat shift, both moved: {shift_both:.4f} nm")
for q2, value in other.items():
    print(f"beat shift, grating 1 moved, p2 = {q2:.0f} nm: {value:.4f} nm")
print(f"coincidence moves, for a {p2 - p1:.0f} nm move: {coincidence:.0f} nm")
print(f"unambiguous range of d: {p1:.0f} nm")
print(f"assumed reading error of beat: {read_error:.1f} nm")
print(f"resulting error of d: {read_error / gain:.3f} nm")
print(f"wavelength: {wavelength:.0f} nm")
print(f"gap: {gap:.0f} nm")
print(f"refractive index in gap: {index:.2f}")
print(f"numerical aperture: {aperture:.2f}")
print(f"beat contrast without gap: {contrast_contact:.3f}")
print(f"beat contrast with gap: {contrast_gap:.3f}")
print(f"beat shift with gap, waves: {shift_wave:.4f} nm")
print(f"change of illumination tilt: {tilt * 1e3:.1f} mrad")
print(f"false beat shift from tilt: {shift_tilt:.2f} nm")
print(f"error of d from tilt: {shift_tilt / gain:.3f} nm")
print(f"relative rotation: {rotation * 1e6:.1f} microrad")
print(f"reading distance along lines: {offset:.0f} nm")
print(f"false beat shift from rotation: {shift_rotation:.3f} nm")
print(f"error of d from rotation: {shift_rotation / gain:.4f} nm")
print(f"stretch of grating 1: {stretch * 1e6:.1f} ppm")
print(f"false beat shift from stretch: {shift_stretch:.3f} nm")
print(f"error of d from stretch: {shift_stretch / gain:.4f} nm")
print("tests ok")
```

Running it gives:

```
period of grating 1: 1000 nm
period of grating 2: 1050 nm
period difference: 50 nm
beat period, formula: 21000 nm
beat period, measured on pattern: 21000.000 nm
gain p2/(p2-p1): 21.000
move of a grating: 1.000 nm
beat shift, grating 1 moved: 21.0000 nm
beat shift, grating 2 moved: -20.0000 nm
beat shift, both moved: 1.0000 nm
beat shift, grating 1 moved, p2 = 1100 nm: 11.0000 nm
beat shift, grating 1 moved, p2 = 900 nm: -9.0000 nm
coincidence moves, for a 50 nm move: 1050 nm
unambiguous range of d: 1000 nm
assumed reading error of beat: 5.0 nm
resulting error of d: 0.238 nm
wavelength: 633 nm
gap: 500 nm
refractive index in gap: 1.50
numerical aperture: 0.50
beat contrast without gap: 0.889
beat contrast with gap: 0.683
beat shift with gap, waves: 21.0000 nm
change of illumination tilt: 1.0 mrad
false beat shift from tilt: 7.72 nm
error of d from tilt: 0.368 nm
relative rotation: 1.0 microrad
reading distance along lines: 10000 nm
false beat shift from rotation: 0.200 nm
error of d from rotation: 0.0095 nm
stretch of grating 1: 1.0 ppm
false beat shift from stretch: 0.441 nm
error of d from stretch: 0.0210 nm
tests ok
```
